# Damping window for ringing at the coercive field of a quartic ferroelectric: a numerical check

```python
"""Damping window of an inertial quartic ferroelectric.

Model: m P'' + m G P' = E + a P - b P^3, with polarization P, field E,
inertia m, damping rate G and Landau coefficients a, b > 0.
Result under test: small motion rings about the switched state held at the
static coercive field, but not about the zero-field minimum, exactly when
8 a/m <= G^2 < 12 a/m.
Working units: P in uC/cm2, E in MV/cm, time in ps, energy density in J/cm3
(1 MV/cm times 1 uC/cm2 is 1 J/cm3).
"""
import numpy as np
from scipy.constants import epsilon_0, k as boltzmann
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Rough typical inputs for lithium tantalate
P0 = 50.0                # spontaneous polarization, uC/cm2
chi = 40.0               # soft-mode susceptibility along the polar axis
mode_THz = 6.0           # soft-mode frequency
linewidth_THz = 1.0      # full width of the mode
T_start, T_curie = 300.0, 890.0    # K
heat_capacity = 3.0      # J/(cm3 K)
practical_coercive = 0.2           # MV/cm, switching by domains
breakdown = 1.0                    # MV/cm, order of magnitude

a = 1 / (2 * epsilon_0 * chi) * 1e-2 / 1e8   # (MV/cm)/(uC/cm2)
b = a / P0**2
omega0 = 2 * np.pi * mode_THz                # rad/ps
m = 2 * a / omega0**2
G_crystal = 2 * np.pi * linewidth_THz        # 1/ps

# Derived formulas
E_c = 2 * a * P0 / (3 * np.sqrt(3))
P_held = 2 * P0 / np.sqrt(3)
G_low, G_high = np.sqrt(8 * a / m), np.sqrt(12 * a / m)
G_mid = np.sqrt(10 * a / m)


def energy(P, E):
    return -a * P**2 / 2 + b * P**4 / 4 - E * P


def curvature(P, E, h=0.01):
    return (energy(P + h, E) - 2 * energy(P, E) + energy(P - h, E)) / h**2


# Statics from the definition: extremum of the field on the negative branch
extremum = minimize_scalar(lambda P: -(b * P**3 - a * P),
                           bounds=(-P0, 0), method="bounded",
                           options={"xatol": 1e-9})
E_c_numeric = -extremum.fun
held_numeric = brentq(lambda P: b * P**3 - a * P - E_c_numeric, P0, 2 * P0)
zero_numeric = minimize_scalar(lambda P: energy(P, 0.0), bounds=(1, 2 * P0),
                               method="bounded", options={"xatol": 1e-9}).x
k_zero, k_held = curvature(zero_numeric, 0), curvature(held_numeric, E_c_numeric)
assert abs(E_c_numeric / E_c - 1) < 1e-10
assert abs(extremum.x + P0 / np.sqrt(3)) < 1e-4
assert abs(held_numeric / P_held - 1) < 1e-10
assert abs(zero_numeric / P0 - 1) < 1e-6
assert abs(k_zero / (2 * a) - 1) < 1e-5
assert abs(k_held / (3 * a) - 1) < 1e-5


def trajectory(E, G, P_init, v_init, duration):
    """Full nonlinear motion at constant field; returns P(t) and last velocity."""
    def rhs(t, y):
        return [y[1], (E + a * y[0] - b * y[0]**3) / m - G * y[1]]
    sol = solve_ivp(rhs, (0, duration), [P_init, v_init], method="DOP853",
                    t_eval=np.linspace(0, duration, 4001),
                    rtol=1e-10, atol=[1e-13, 1e-11])
    assert sol.success
    return sol.y[0], sol.y[1, -1]


def crossings(P, centre, floor=1e-10):
    """Sign changes about the centre, counting only deviations above the floor."""
    u = P - centre
    signs = np.sign(u[np.abs(u) > floor])
    return int(np.sum(signs[1:] != signs[:-1]))


def released(E, centre, G):
    P, _ = trajectory(E, G, centre + 0.01 * P0, 0.0, 1.0)
    return crossings(P, centre)


# Each edge is bracketed by nonlinear trajectories
for E, centre, edge in ((0.0, P0, G_low), (E_c, P_held, G_high)):
    assert released(E, centre, 0.95 * edge) >= 2
    assert released(E, centre, 1.05 * edge) == 0
n_zero, n_held = released(0.0, P0, G_mid), released(E_c, P_held, G_mid)
assert n_zero == 0 and n_held >= 2


def overshoot_formula(G):
    return np.exp(-np.pi * (G / 2) / np.sqrt(3 * a / m - G**2 / 4))


def overshoot_measured(G):
    start = 0.001 * P0
    P, _ = trajectory(E_c, G, P_held + start, 0.0, 0.5)
    return -np.min(P - P_held) / start


over_low, over_mid = overshoot_measured(G_low), overshoot_measured(G_mid)
assert abs(over_low / overshoot_formula(G_low) - 1) < 0.01
assert abs(over_mid / overshoot_formula(G_mid) - 1) < 0.01
assert abs(overshoot_formula(G_low) / np.exp(-np.pi * np.sqrt(2)) - 1) < 1e-9

# Sudden step from -P0 to exactly the coercive field
step_end = {}
for name, G in (("low", G_low), ("high", G_high), ("crystal", G_crystal)):
    P, _ = trajectory(E_c, G, -P0, 0.0, 20.0)
    step_end[name] = P[-1]
    if name != "crystal":
        assert np.max(P) < -P0 / np.sqrt(3)
assert abs(step_end["crystal"] - P_held) < 1e-3

# Three-stage protocol at mid-window damping
P1, v1 = trajectory(1.2 * E_c, G_mid, -P0, 0.0, 3.0)
P2, v2 = trajectory(E_c, G_mid, P1[-1], v1, 1.0)
P3, v3 = trajectory(0.0, G_mid, P2[-1], v2, 1.0)
stage_held, stage_zero = crossings(P2, P_held), crossings(P3, P0)
assert P1[-1] > P_held and abs(P2[-1] - P_held) < 1e-8
assert abs(P3[-1] - P0) < 1e-8
assert stage_held >= 2 and stage_zero == 0
stage_overshoot = P_held - np.min(P2)

# Adiabatic heating: the coefficient a falls linearly to zero at T_curie
slope = a / (T_curie - T_start)


def hot_state(T):
    return brentq(lambda P: b * P**3 - slope * (T_curie - T) * P - E_c,
                  0.5 * P0, 2 * P0)


def final_temperature(P_init):
    def balance(T):
        P = hot_state(T)
        released_heat = (E_c * (P - P_init)
                         + slope * T_curie / 2 * (P**2 - P_init**2)
                         - b / 4 * (P**4 - P_init**4))
        return heat_capacity * (T - T_start) - released_heat
    return brentq(balance, T_start, 600.0)


def thermal_rhs(t, y):
    P, v, T = y
    force = E_c + slope * (T_curie - T) * P - b * P**3
    heating = m * G_mid * v**2 + T * slope * P * v
    return [v, force / m - G_mid * v, heating / heat_capacity]


thermal = solve_ivp(thermal_rhs, (0, 3), [0.0, 0.0, T_start],
                    method="DOP853", rtol=1e-10, atol=1e-10)
assert thermal.success
assert abs(thermal.y[2, -1] - final_temperature(0.0)) < 1e-4
T_hot = final_temperature(-P0 / np.sqrt(3))
a_hot = slope * (T_curie - T_hot)
G_high_hot = 2 * np.sqrt((3 * b * hot_state(T_hot)**2 - a_hot) / m)
G_low_hot = 2 * np.sqrt(2 * a_hot / m)


def edge_ratio(share):
    """Upper/lower edge when a share of the restoring force at P0 is fifth power."""
    def field(x):
        return -x + (1 - share) * x**3 + share * x**5

    def stiffness(x):
        return -1 + 3 * (1 - share) * x**2 + 5 * share * x**4
    top = -minimize_scalar(field, bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-10}).fun
    held = brentq(lambda x: field(x) - top, 1, 2)
    return np.sqrt(stiffness(held) / stiffness(1.0))


sextic_share = 0.2
assert abs(edge_ratio(0.0) - G_high / G_low) < 1e-8

# Classical equipartition in a cube, volume in cm3
side_nm = 100.0
volume = (side_nm * 1e-7)**3
noise = np.sqrt(boltzmann * T_start / (3 * a * volume))

print("INPUTS (rough, lithium tantalate)")
print(f"spontaneous polarization P0: {P0:.0f} uC/cm2")
print(f"soft-mode susceptibility: {chi:.0f} (no unit)")
print(f"mode frequency: {mode_THz:.1f} THz; linewidth: {linewidth_THz:.1f} THz")
print(f"start temperature: {T_start:.0f} K; Curie: {T_curie:.0f} K")
print(f"heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print("STATICS")
print(f"a: {a:.4f} (MV/cm)/(uC/cm2)")
print(f"b: {b:.3e} (MV/cm)/(uC/cm2)^3")
print(f"inertia m: {m:.3e} (MV/cm) ps^2/(uC/cm2)")
print(f"static coercive field: {E_c_numeric:.3f} MV/cm")
print(f"polarization where old state ends: {extremum.x:.2f} uC/cm2")
print(f"held polarization: {held_numeric:.2f} uC/cm2")
print(f"stiffness/a, zero field: {k_zero / a:.4f} (no unit)")
print(f"stiffness/a, held state: {k_held / a:.4f} (no unit)")
print("WINDOW")
print(f"omega0: {omega0:.2f} rad/ps")
print(f"lower edge: {G_low:.2f} 1/ps = {G_low / (2 * np.pi):.2f} THz width")
print(f"upper edge: {G_high:.2f} 1/ps = {G_high / (2 * np.pi):.2f} THz width")
print(f"edges/omega0: {G_low / omega0:.4f}, {G_high / omega0:.4f} (no unit)")
print(f"crystal damping: {G_crystal:.2f} 1/ps")
print(f"lower edge/crystal damping: {G_low / G_crystal:.1f} (no unit)")
print(f"mid-window damping: {G_mid:.2f} 1/ps")
print(f"mid-window crossings, zero field: {n_zero}; held: {n_held}")
print(f"overshoot at lower edge: {100 * over_low:.2f} %")
print(f"overshoot at mid-window: {100 * over_mid:.3f} %")
print("SUDDEN STEP FROM -P0 TO COERCIVE FIELD, P after 20 ps")
print(f"lower-edge damping: {step_end['low']:.2f} uC/cm2")
print(f"upper-edge damping: {step_end['high']:.2f} uC/cm2")
print(f"crystal damping: {step_end['crystal']:.2f} uC/cm2")
print("PROTOCOL 1.2 Ec (3 ps), Ec (1 ps), zero (1 ps), mid-window")
print(f"P after first stage: {P1[-1]:.2f} uC/cm2")
print(f"crossings at Ec: {stage_held}; at zero field: {stage_zero}")
print(f"overshoot in second stage: {stage_overshoot:.5f} uC/cm2")
print("NEGLECTED EFFECTS")
print(f"adiabatic temperature rise: {T_hot - T_start:.0f} K")
print(f"upper edge, hot held state, ringing at fixed temperature: {G_high_hot:.1f} 1/ps")
print(f"lower edge, if zero-field state is equally hot, motion at fixed temperature: {G_low_hot:.1f} 1/ps")
print(f"rough practical coercive field: {practical_coercive:.1f} MV/cm")
print(f"static/practical coercive field: {E_c / practical_coercive:.0f} (no unit)")
print(f"rough breakdown field: {breakdown:.0f} MV/cm")
print(f"static coercive/breakdown field: {E_c / breakdown:.1f} (no unit)")
print(f"upper/lower edge, quartic: {edge_ratio(0.0):.4f} (no unit)")
print(f"fifth-power share of restoring force: {sextic_share:.1f} (no unit)")
print(f"upper/lower edge with that share: {edge_ratio(sextic_share):.4f} (no unit)")
print(f"thermal noise of P, {side_nm:.0f} nm cube: {noise:.4f} uC/cm2")
print("every check passed")
```

Output:

```
INPUTS (rough, lithium tantalate)
spontaneous polarization P0: 50 uC/cm2
soft-mode susceptibility: 40 (no unit)
mode frequency: 6.0 THz; linewidth: 1.0 THz
start temperature: 300 K; Curie: 890 K
heat capacity: 3.0 J/(cm3 K)
STATICS
a: 0.1412 (MV/cm)/(uC/cm2)
b: 5.647e-05 (MV/cm)/(uC/cm2)^3
inertia m: 1.987e-04 (MV/cm) ps^2/(uC/cm2)
static coercive field: 2.717 MV/cm
polarization where old state ends: -28.87 uC/cm2
held polarization: 57.74 uC/cm2
stiffness/a, zero field: 2.0000 (no unit)
stiffness/a, held state: 3.0000 (no unit)
WINDOW
omega0: 37.70 rad/ps
lower edge: 75.40 1/ps = 12.00 THz width
upper edge: 92.34 1/ps = 14.70 THz width
edges/omega0: 2.0000, 2.4495 (no unit)
crystal damping: 6.28 1/ps
lower edge/crystal damping: 12.0 (no unit)
mid-window damping: 84.30 1/ps
mid-window crossings, zero field: 0; held: 3
overshoot at lower edge: 1.18 %
overshoot at mid-window: 0.089 %
SUDDEN STEP FROM -P0 TO COERCIVE FIELD, P after 20 ps
lower-edge damping: -29.02 uC/cm2
upper-edge damping: -29.05 uC/cm2
crystal damping: 57.74 uC/cm2
PROTOCOL 1.2 Ec (3 ps), Ec (1 ps), zero (1 ps), mid-window
P after first stage: 58.98 uC/cm2
crossings at Ec: 3; at zero field: 0
overshoot in second stage: 0.00125 uC/cm2
NEGLECTED EFFECTS
adiabatic temperature rise: 112 K
upper edge, hot held state, ringing at fixed temperature: 87.4 1/ps
lower edge, if zero-field state is equally hot, motion at fixed temperature: 67.9 1/ps
rough practical coercive field: 0.2 MV/cm
static/practical coercive field: 14 (no unit)
rough breakdown field: 1 MV/cm
static coercive/breakdown field: 2.7 (no unit)
upper/lower edge, quartic: 1.2247 (no unit)
fifth-power share of restoring force: 0.2 (no unit)
upper/lower edge with that share: 1.2503 (no unit)
thermal noise of P, 100 nm cube: 0.0031 uC/cm2
every check passed
```
